\section*{Carried-over acid and effective mixed volume from an overflow-rinse conductivity curve}

\section*{Question}

I am working on an exercise with synthetic data. Twenty-five silicon wafers, 300 mm in diameter, go from a dilute HCl bath (0.1 mol/L) into an overflow rinse at $t=0$. The flow is $Q=20$ L/min, and the conductivity $\kappa$ is read at the overflow at 25 $^\circ$C, with 1\% random error on each reading:

\begin{center}
\begin{tabular}{cc|cc}
$t$ (min) & $\kappa$ ($\mu$S/cm) & $t$ (min) & $\kappa$ ($\mu$S/cm)\\ \hline
1 & 50.4 & 7 & 1.19\\
2 & 27.14 & 8 & 0.6399\\
3 & 14.46 & 9 & 0.3543\\
4 & 7.58 & 10 & 0.1987\\
5 & 4.043 & 11 & 0.1229\\
6 & 2.199 & 12 & 0.08684
\end{tabular}
\end{center}

The feed water alone reads $0.05984\ \mu$S/cm; it contains a trace of neutral NaCl and no acid. I am asked for the amount of acid carried over and the effective mixed volume, ``after correcting for the background conductivity of water''.

I expected a straight line in a plot of $\ln\kappa$ against $t$, but it flattens at the end. When I subtract the feed reading first, the plot bends the other way and falls too steeply. Is the tank not well mixed, or is my correction wrong?

\section*{Answer}

The correction is wrong. The salt part of the background may be subtracted, but the part due to water itself may not: acid suppresses the self-ionization of water, so that part shrinks when acid is present.

\subsection*{What decays exponentially}

Let $n$ be the amount of acid in the tank, counted by its chloride. Chloride is conserved, whereas H$^+$ is also made and consumed by water. Let $c$ be the acid concentration at the overflow. The feed brings no acid, so
\begin{equation}
\frac{dn}{dt}=-Qc .
\end{equation}
If one zone of volume $V$ is mixed quickly compared with $V/Q$, then $c=n/V$ and
\begin{equation}
c=c_0e^{-kt},\qquad k=\frac{Q}{V},\qquad c_0=\frac{n_0}{V}.
\end{equation}
Integrating the outflow gives the carried-over amount:
\begin{equation}
n_0=Q\int_0^\infty c\,dt=\frac{Qc_0}{k},\qquad V=\frac Qk .
\label{eq:n0}
\end{equation}

The word ``effective'' matters. Suppose a fraction $\beta$ of the flow bypasses a mixed zone of volume $V_m$. The overflow then has $c=(1-\beta)n/V_m$, so $k=(1-\beta)Q/V_m$ and $c_0=(1-\beta)n_0/V_m$. Equation \eqref{eq:n0} gives
\begin{equation}
V=\frac{V_m}{1-\beta},\qquad \frac{Qc_0}{k}=n_0 .
\end{equation}
The amount is still right, but $V$ is no longer the volume of the mixed zone. As a test, a rinse with $\beta=0.2$, $V_m=25.6$ L and $n_0=7$ mmol was simulated by displacing 0.01 L parcels. The fit returned 31.99 L and 6.999 mmol; the formula predicts 32 L and 7 mmol.

\subsection*{From conductivity to acid}

Write $h=[\mathrm{H^+}]$, so $[\mathrm{OH^-}]=K_w/h$, and let $s$ be the NaCl concentration, equal in feed and tank. All concentrations are in $\mu$mol/L. Electroneutrality reads
\begin{equation}
h+s=\frac{K_w}{h}+(c+s)\quad\Rightarrow\quad c=h-\frac{K_w}{h}.
\label{eq:charge}
\end{equation}
For ideal dilute ions with molar conductivities $\lambda_i$ in S\,cm$^2$/mol, $\kappa$ in $\mu$S/cm is
\begin{equation}
\kappa=10^{-3}\left[\lambda_{\rm H}h+\lambda_{\rm OH}\frac{K_w}{h}+\lambda_{\rm Cl}(c+s)+\lambda_{\rm Na}s\right].
\end{equation}
Put the salt terms into $\kappa_s=10^{-3}(\lambda_{\rm Cl}+\lambda_{\rm Na})s$ and replace $c$ by \eqref{eq:charge}:
\begin{equation}
K\equiv\kappa-\kappa_s=ah+b\frac{K_w}{h},
\label{eq:K}
\end{equation}
with $a=10^{-3}(\lambda_{\rm H}+\lambda_{\rm Cl})$ and $b=10^{-3}(\lambda_{\rm OH}-\lambda_{\rm Cl})$.

Rounded literature values at 25 $^\circ$C are $\lambda_{\rm H}=350$, $\lambda_{\rm OH}=198$, $\lambda_{\rm Cl}=76$ and $K_w=0.01\ (\mu\mathrm{mol/L})^2$. Hence $a=0.426$ and $b=0.122$. In the feed $c=0$ and $h=w\equiv\sqrt{K_w}=0.1$, so the water part is $\kappa_w=(a+b)w=0.05480$ and
\begin{equation}
\kappa_s=0.05984-0.05480=0.00504\ \mu\mathrm{S/cm}.
\end{equation}

Multiplying \eqref{eq:K} by $h$ gives $ah^2-Kh+bK_w=0$, so
\begin{equation}
h=\frac{K+\sqrt{K^2-4abK_w}}{2a},\qquad c=h-\frac{K_w}{h}.
\label{eq:inv}
\end{equation}
The product of the two roots is $bK_w/a$, so the smaller one is at most $w\sqrt{b/a}<w$. Acidic water has $h\ge w$, which selects the plus sign.

For the last reading, $K=0.08684-0.00504=0.08180$, and
\begin{align}
h&=\frac{0.08180+\sqrt{0.006691-0.002079}}{0.852}=0.1757,\\
c&=0.1757-\frac{0.01}{0.1757}=0.1188\ \mu\mathrm{mol/L}.
\end{align}

\subsection*{Why your plot bends}

Insert $h=c+K_w/h$ into the first term of \eqref{eq:K}:
\begin{equation}
K=ac+(a+b)\frac{K_w}{h}=ac+\kappa_w\frac wh .
\end{equation}
Subtracting the whole feed reading means subtracting $\kappa_w$ from $K$:
\begin{equation}
\kappa-\kappa_{\rm feed}=ac-\kappa_w\left(1-\frac wh\right).
\label{eq:short}
\end{equation}

At high acid, $w/h\to0$. The apparent concentration $(\kappa-\kappa_{\rm feed})/a$ is then low by $\kappa_w/a=0.129\ \mu$mol/L, which is harmless beside $118\ \mu$mol/L at one minute.

At very low acid, solving \eqref{eq:charge} for $h$ gives
\begin{equation}
h=\tfrac12\left(c+\sqrt{c^2+4w^2}\right)\simeq w+\frac c2 .
\end{equation}
Half the added acid appears as extra H$^+$; the other half is used up in removing OH$^-$. Thus $1-w/h\simeq c/(2w)$, and \eqref{eq:short} becomes
\begin{equation}
\kappa-\kappa_{\rm feed}\simeq ac-\frac{(a+b)c}{2}=\frac{a-b}{2}\,c .
\end{equation}
Dividing by $a$ shows a fraction $(a-b)/(2a)=0.357$ of the true acid. At 12 minutes you are between the limits: plain subtraction gives $0.0634$ instead of $0.1188\ \mu$mol/L, which is 47\% low. That is your steep tail.

\subsection*{The weighted line}

A relative error $r=0.01$ in $\kappa$ is magnified in the tail. To first order the error of $\ln c$ is $rg$, where
\begin{equation}
g=\frac{\kappa}{c\,(d\kappa/dc)},\qquad
\frac{d\kappa}{dc}=\frac{d\kappa/dh}{dc/dh}=\frac{a-bK_w/h^2}{1+K_w/h^2}.
\end{equation}
Equation \eqref{eq:inv} applied to all readings gives

\begin{center}
\begin{tabular}{ccc|ccc}
$t$ & $c$ ($\mu$mol/L) & $g$ & $t$ & $c$ ($\mu$mol/L) & $g$\\ \hline
1 & 118.30 & 1.000 & 7 & 2.777 & 1.008\\
2 & 63.70 & 1.000 & 8 & 1.482 & 1.020\\
3 & 33.93 & 1.000 & 9 & 0.8041 & 1.054\\
4 & 17.78 & 1.001 & 10 & 0.4259 & 1.166\\
5 & 9.477 & 1.002 & 11 & 0.2283 & 1.503\\
6 & 5.148 & 1.003 & 12 & 0.1188 & 2.504
\end{tabular}
\end{center}

Use weights $W_i=1/g_i^2$ and $y_i=\ln c_i$. With $S=\sum W_i$, weighted means $\bar t,\bar y$ and $S_{tt}=\sum W_i(t_i-\bar t)^2$, least squares gives
\begin{equation}
k=-\frac{\sum W_i(t_i-\bar t)y_i}{S_{tt}},\qquad \ln c_0=\bar y+k\bar t .
\end{equation}
The sums are $S=10.171$, $\bar t=5.678$ min, $\bar y=1.844$ and $S_{tt}=95.42$ min$^2$. They give $k=0.6250$ min$^{-1}$ and $\ln c_0=1.844+0.6250\times5.678=5.393$, so $c_0=219.9\ \mu$mol/L. Therefore
\begin{align}
V&=\frac{20}{0.6250}=32.00\ \mathrm L,\\
n_0&=32.00\times219.9\ \mu\mathrm{mol}=7.04\ \mathrm{mmol}.
\end{align}

For the uncertainties, $\mathrm{var}(y_i)=r^2/W_i$. Hence $\mathrm{var}(\bar y)=r^2/S$ and $\mathrm{var}(k)=r^2/S_{tt}$. Their covariance is proportional to $\sum W_i(t_i-\bar t)=0$. Since $\ln V=\ln Q-\ln k$ and $\ln n_0=\ln Q+\bar y+k\bar t-\ln k$,
\begin{align}
\sigma_{\ln V}&=\frac{r}{k\sqrt{S_{tt}}}=0.0016,\\
\sigma_{\ln n_0}&=r\sqrt{\frac1S+\frac{(\bar t-1/k)^2}{S_{tt}}}=0.0052 .
\end{align}
So $V=32.00\pm0.05$ L and $n_0=7.04\pm0.04$ mmol (one standard error, from the noise of the twelve readings alone, with the feed reading taken as exact). In 6000 simulated noisy curves the scatter was 0.16\% and 0.52\%, as predicted. The data were generated with 32 L and 7 mmol: $n_0$ is off by one standard error, and the closer agreement of $V$ is luck.

\subsection*{Does the well-mixed model fit?}

Let $\chi^2_\nu$ be the weighted sum of squared residuals divided by $r^2$ and by the 10 degrees of freedom. No correction means $c=\kappa/a$, and plain subtraction means $c=(\kappa-\kappa_{\rm feed})/a$. With the same weights $1/g_i^2$ for all three treatments,

\begin{center}
\begin{tabular}{lccc}
treatment & $V$ (L) & $n_0$ (mmol) & $\chi^2_\nu$\\ \hline
no correction & 32.84 & 6.80 & 43.6\\
plain subtraction & 30.39 & 7.46 & 59.8\\
inversion \eqref{eq:inv} & 32.00 & 7.04 & 1.09
\end{tabular}
\end{center}

The data give no sign of poor mixing once the chemistry is right, within what 1\% noise can reveal. This does not prove that the whole tank is one mixed zone: the steady bypass described above gives an equally straight line. Both shortcuts fail clearly, but which is worse depends on the weights. With the weights above, plain subtraction is worse than no correction. If each treatment is weighted by its own error magnification ($g=1$ without correction, $g=\kappa/(\kappa-\kappa_{\rm feed})$ for plain subtraction), the order reverses: 33.64 L, 6.55 mmol and $\chi^2_\nu=135$ without correction, against 30.56 L, 7.38 mmol and $\chi^2_\nu=43$ with plain subtraction.

The discharged amount gives a consistency check on the fitted line, though not an independent mass balance, since both numbers use the same $Q$ and the same $c$ values. Simpson integration of $Qc$ over the samples from 1 to 12 min gives 3.78 mmol discharged (the trapezoid rule is too coarse at this spacing and gives 3.90 mmol); $V$ times the fitted fall in $c$ gives 3.76 mmol. The remaining 3.27 mmol or so left almost entirely before the first reading. That part of $n_0$ is an extrapolation and relies on the tank being mixed from $t=0$.

\subsection*{What this means for a real rinse}

Dividing by the bath concentration, 7.04 mmol is 70.4 mL of dragged-out bath. Spread over both faces of all wafers ($35\,343$ cm$^2$), it is a mean film of $19.9\ \mu$m. This is an equivalent thickness, since a real carrier and the wafer edges also hold liquid.

The clean tail is an idealization, because an open tank takes up carbon dioxide. The following shifts come from putting one effect at a time into the noise-free curve and then ignoring it in the analysis:

\begin{center}
\begin{tabular}{lcc}
ignored effect & $V$ & $n_0$\\ \hline
ionic interaction (square-root law) & $+0.06\%$ & $-0.29\%$\\
water 1 K warmer & $-0.17\%$ & $+1.66\%$\\
CO$_2$ at 1\% of air saturation & $+3.8\%$ & $-4.9\%$\\
3 s sampling delay & $0.00\%$ & $+3.2\%$\\
1\% of acid released over 4 min & $+5.5\%$ & $-4.8\%$\\
feed reading 2\% high & $-0.18\%$ & $+0.22\%$
\end{tabular}
\end{center}

Here air saturation is taken as roughly $13\ \mu$mol/L of CO$_2$; the 1\% row fixes the total of molecular CO$_2$ and bicarbonate in the tank at $0.13\ \mu$mol/L, while the feed reading is taken on water still free of CO$_2$. If the feed carries the CO$_2$ too, its reading changes and the shifts are different. The phrase ``released over 4 min'' means first-order release with that time constant. Several of these shifts far exceed the statistical errors, so the quoted $\pm0.05$ L describes the noise and not the accuracy of a real measurement. The CO$_2$ row and the slow-release row bend the line enough to be seen: they add about 63 and 29 to $\chi^2_\nu$. The warmer water, the delay and the feed error leave $\chi^2_\nu$ almost unchanged and would go unnoticed. So would a weaker slow release: 0.1\% of the acid held back adds only 0.4 to $\chi^2_\nu$, yet shifts $V$ by $+0.55\%$, more than three standard errors. An error in $Q$ passes in full proportion into both results, by \eqref{eq:n0}.

The delay has a simple form: reading $c(t-d)$ multiplies the curve by $e^{kd}$, which raises $n_0$ and leaves $k$ alone. For $d=0.05$ min the factor is $e^{0.03125}=1.032$.

Feed water with a fixed total of $13\ \mu$mol/L of CO$_2$, bicarbonate included, would read about $0.88\ \mu$S/cm, ten times your last reading. In equilibrium with air the molecular CO$_2$ alone stays near $13\ \mu$mol/L and bicarbonate comes on top, so the reading is somewhat higher, near $1\ \mu$S/cm. Equation \eqref{eq:inv} then fails in the tail. Either add bicarbonate to the charge balance and to the conductivity, which requires the CO$_2$ content of the water to be known, or end the fit while acid still dominates, which reduces the bias but does not remove it. In both cases $\kappa_s$ must be the salt part alone: the carbonic-acid part of the feed reading shrinks when strong acid is present, just as the water part does, so it may not be subtracted as if it were salt. With a first dissociation constant of $0.45\ \mu$mol/L, water with this fixed total at $h=10\ \mu$mol/L holds $13\times0.45/10.45=0.56\ \mu$mol/L of bicarbonate, already about 6\% of $h$. The numerical output below lists the values of the main fit and of the table of ignored effects.

\section*{Table of computed values}
\begin{verbatim}
lam H, OH, Cl (S cm2/mol): 350.0 198.0 76.0
Kw = 0.01 umol2/L2; a = 0.426, b = 0.122 uS/cm per umol/L
flow 20.0 L/min; relative reading noise 1.0 %
synthetic truth: V = 32.0 L, n0 = 7.0 mmol
true c0 = 218.75 umol/L, V/Q = 1.60 min
kappa: feed 0.05984, pure water 0.05480, salt 0.00504 uS/cm
plain subtraction: shortfall at high c 0.1286 umol/L, fraction seen as c->0 0.3568
t min | kappa uS/cm | h | c | plain c (umol/L) | g | ln c
   1      50.4  118.2980  118.2979  118.1694   1.000   4.7732
   2     27.14   63.6970   63.6969   63.5685   1.000   4.1541
   3     14.46   33.9317   33.9315   33.8032   1.000   3.5243
   4      7.58   17.7814   17.7809   17.6530   1.001   2.8781
   5     4.043    9.4785    9.4774    9.3501   1.002   2.2489
   6     2.199    5.1496    5.1476    5.0215   1.003   1.6385
   7      1.19    2.7806    2.7770    2.6530   1.008   1.0214
   8    0.6399    1.4884    1.4816    1.3616   1.020   0.3931
   9    0.3543    0.8164    0.8041    0.6912   1.054  -0.2180
  10    0.1987    0.4482    0.4259    0.3260   1.166  -0.8535
  11    0.1229    0.2659    0.2283    0.1480   1.503  -1.4771
  12   0.08684    0.1757    0.1188    0.0634   2.504  -2.1302
sum of weights 10.1710, mean time 5.6783 min, mean ln c 1.8442, Stt 95.415 min2
k = 0.62500 1/min, ln c0 = 5.3932, c0 = 219.90 umol/L
V = 32.000 L, standard error 0.16 % = 0.052 L
n0 = 7.037 mmol, standard error 0.52 % = 0.037 mmol
scatter in 6000 trials: V 0.16 %, n0 0.52 %
no correction: V = 32.84 L, n0 = 6.801 mmol, reduced chi2 = 43.60
plain subtraction: V = 30.39 L, n0 = 7.455 mmol, reduced chi2 = 59.84
full inversion: V = 32.00 L, n0 = 7.037 mmol, reduced chi2 = 1.09
acid out from 1 to 12 min: samples 3.781, fit 3.763 mmol
bypass test: fraction 0.2, mixed zone 25.6 L, fitted V 31.99 L, n0 6.999 mmol
25 wafers of 300 mm, both faces: 35343 cm2
bath 0.1 mol/L: dragged-out volume 70.4 mL, mean film 19.9 um
neglected effect: change of V, change of n0
  ionic interaction: +0.06 %, -0.29 %
  1 K warmer, unnoticed: -0.17 %, +1.66 %
  CO2 at 1 % of air saturation: +3.81 %, -4.87 %
  sampling delay 3 s: +0.00 %, +3.17 %
  1 % of acid held, release time 4 min: +5.51 %, -4.75 %
  feed reading 2 % high: -0.18 %, +0.22 %
feed water saturated with air: 0.88 uS/cm
\end{verbatim}
